# Rode's Iteration for Polar-Optical-Phonon Mobility in Bulk GaAs: test program

```python
"""
Result under test: Rode's iteration for the low-field mobility of electrons in
GaAs with polar optical phonons converges to the direct linear solution of
  out(E) L(E) = v(E) + in_up(E) L(E+hw) + in_down(E) L(E-hw).
L: response length, f = f0 + (e F/kT) f0 (1-f0) L(E) cos(theta)
out: total out-scattering rate; in_up, in_down: in-scattering coefficients
hw: phonon energy; v: group speed; a: Kane nonparabolicity (1/J)
z: fugacity (z = 0 means non-degenerate statistics).
All internal quantities are in SI units. Material parameters are rough values.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

e, hbar, kB, m0, eps0 = sc.e, sc.hbar, sc.k, sc.m_e, sc.epsilon_0
mass_ratio, phonon_meV = 0.067, 36.0
eps_inf, eps_static = 10.9, 12.9
gap_eV, T_main, density = 1.42, 300.0, 1e21
deformation_eV, mass_density, sound_speed = 7.0, 5360.0, 5200.0
L_offset_eV, L_dos_mass = 0.29, 0.56
m = mass_ratio * m0
hw = phonon_meV * 1e-3 * e
omega = hw / hbar
kane = (1 - mass_ratio)**2 / (gap_eV * e)
coupling = e**2 * hw / (2 * eps0) * (1 / eps_inf - 1 / eps_static)
k_w = np.sqrt(2 * m * omega / hbar)
W0 = coupling * m / (np.pi * hbar**3 * k_w)


def band(E, a):
    k = np.sqrt(2 * m * E * (1 + a * E)) / hbar
    return k, hbar * k / (m * (1 + 2 * a * E))


def mixing(E, Ep, a):
    """Overlap amplitude is s_part + p_part*cos(angle)."""
    norm = np.sqrt((1 + 2 * a * E) * (1 + 2 * a * Ep))
    return (np.sqrt((1 + a * E) * (1 + a * Ep)) / norm,
            a * np.sqrt(E * Ep) / norm)


def channel_closed(E, Ep, a):
    """Out and in coefficients per unit phonon factor, closed angular forms."""
    k, _ = band(E, a)
    kp, vp = band(Ep, a)
    s, p = mixing(E, Ep, a)
    total, twice = k**2 + kp**2, 2 * k * kp
    J0 = np.log((k + kp) / np.abs(k - kp)) / (k * kp)
    J1 = (total * J0 - 2) / twice
    J2 = total * J1 / twice
    J3 = (total * J2 - 2 / 3) / twice
    pref = coupling * kp**2 / (2 * np.pi * hbar**2 * vp)
    return (pref * (s*s*J0 + 2*s*p*J1 + p*p*J2),
            pref * (s*s*J1 + 2*s*p*J2 + p*p*J3))


def channel_quadrature(E, Ep, a):
    """The same coefficients by numerical integration over ln(q)."""
    k, _ = band(E, a)
    kp, vp = band(Ep, a)
    s, p = mixing(E, Ep, a)
    low, high = np.log(np.abs(k - kp)), np.log(k + kp)
    out, back = np.zeros_like(E), np.zeros_like(E)
    for x, w in zip(*np.polynomial.legendre.leggauss(32)):
        q = np.exp((high + low) / 2 + x * (high - low) / 2)
        cosine = (k**2 + kp**2 - q**2) / (2 * k * kp)
        piece = w * (high - low) / 2 * (s + p * cosine)**2 / (k * kp)
        out += piece
        back += piece * cosine
    pref = coupling * kp**2 / (2 * np.pi * hbar**2 * vp)
    return pref * out, pref * back


def golden_rule_broadened(E, sign, a):
    """Rate integral over final k with a narrow Gaussian for the delta."""
    width = 2e-4 * e
    target = E + sign * hw
    k, _ = band(E, a)
    low, _ = band(target - 6 * width, a)
    high, _ = band(target + 6 * width, a)
    x, wx = np.polynomial.legendre.leggauss(80)
    c, wc = np.polynomial.legendre.leggauss(200)
    kp = ((high + low) / 2 + x * (high - low) / 2)[:, None]
    wk = (wx * (high - low) / 2)[:, None]
    kinetic = hbar**2 * kp**2 / (2 * m)
    Ep = 2 * kinetic / (1 + np.sqrt(1 + 4 * a * kinetic))
    delta = np.exp(-((Ep - target) / width)**2 / 2)
    delta = delta / (width * np.sqrt(2 * np.pi))
    s, p = mixing(E, Ep, a)
    q2 = k**2 + kp**2 - 2 * k * kp * c
    rate = 2 * np.pi / hbar * coupling / q2 * (s + p * c)**2 * delta
    measure = wk * wc * kp**2 * 2 * np.pi / (2 * np.pi)**3
    return np.sum(measure * rate), np.sum(measure * rate * c)


def energy_grid(n_offsets=64, n_levels=30):
    x, w = np.polynomial.legendre.leggauss(n_offsets)
    s = (x + 1) / 2
    E = hw * s[:, None]**2 + hw * np.arange(n_levels)
    return E, (hw * s * w)[:, None]


def from_above(y):
    r = np.zeros_like(y)
    r[:, :-1] = y[:, 1:]
    return r


def from_below(y):
    r = np.zeros_like(y)
    r[:, 1:] = y[:, :-1]
    return r


def build(E, T, a=0.0, z=0.0, elastic=0.0, channel=channel_closed):
    kT = kB * T
    k, v = band(E, a)
    phonons = 1 / np.expm1(hw / kT)
    up, in_up = channel(E, E + hw, a)
    down, in_down = np.zeros_like(E), np.zeros_like(E)
    down[:, 1:], in_down[:, 1:] = channel(E[:, 1:], E[:, :-1], a)
    boltz = np.exp(-E / kT)
    pauli_up = phonons * (1 + z*boltz) / (1 + z*np.exp(-(E + hw) / kT))
    pauli_down = np.zeros_like(E)
    pauli_down[:, 1:] = ((phonons + 1) * (1 + z * boltz[:, 1:])
                         / (1 + z * boltz[:, :-1]))
    up, in_up = up * pauli_up, in_up * pauli_up
    down, in_down = down * pauli_down, in_down * pauli_down
    return SimpleNamespace(E=E, T=T, k=k, v=v, dos=k**2 / v, up=up,
                           down=down, in_up=in_up, in_down=in_down,
                           out=up + down + elastic, phonons=phonons,
                           occ=boltz / (1 + z * boltz),
                           empty=1 / (1 + z * boltz))


def mobility(b, weight, length):
    top = np.sum(weight * b.dos * b.v * length * b.occ * b.empty)
    return e * top / (3 * kB * b.T * np.sum(weight * b.dos * b.occ))


def direct_solution(b):
    n = b.E.shape[1]
    A = np.zeros(b.E.shape + (n,))
    i = np.arange(n)
    A[:, i, i] = b.out
    A[:, i[:-1], i[1:]] = -b.in_up[:, :-1]
    A[:, i[1:], i[:-1]] = -b.in_down[:, 1:]
    return np.linalg.solve(A, b.v[..., None])[..., 0]


def rode_iteration(b, tolerance=1e-13, limit=1000):
    history = [np.zeros_like(b.E)]
    for _ in range(limit):
        old = history[-1]
        new = (b.v + b.in_up * from_above(old)
               + b.in_down * from_below(old)) / b.out
        history.append(new)
        if np.max(np.abs(new - old)) < tolerance * np.max(new):
            return history
    raise RuntimeError("iteration did not converge")


def random_walk_mobility(T, walkers=300000, jumps=45):
    """Velocity correlation of a zero-field walk; x is energy/hw."""
    rng = np.random.default_rng(12345)
    t = kB * T / hw
    n_ph = 1 / np.expm1(1 / t)
    x = rng.gamma(1.5, t, walkers)
    u = rng.normal(size=(walkers, 3))
    u /= np.sqrt(np.sum(u**2, axis=1))[:, None]
    start = np.sqrt(x)[:, None] * u
    total = np.zeros(walkers)
    for _ in range(jumps):
        root = np.sqrt(x)
        absorb = n_ph * np.arcsinh(root)
        emit = (n_ph + 1) * np.arccosh(np.maximum(root, 1))
        free_time = root / (W0 * (absorb + emit))
        total += np.sum(start * u, axis=1) * root * free_time
        goes_up = rng.random(walkers) * (absorb + emit) < absorb
        x_new = np.maximum(np.where(goes_up, x + 1, x - 1), 1e-14)
        root_new = np.sqrt(x_new)
        q_low, q_high = np.abs(root_new - root), root_new + root
        q = q_low * (q_high / q_low)**rng.random(walkers)
        c = np.clip((x + x_new - q**2) / (2 * root * root_new), -1, 1)
        side = rng.normal(size=(walkers, 3))
        side -= np.sum(side * u, axis=1)[:, None] * u
        side /= np.sqrt(np.sum(side**2, axis=1))[:, None]
        u = c[:, None] * u + np.sqrt(1 - c**2)[:, None] * side
        x = x_new
    sample = e / (3 * kB * T) * (2 * hw / m) * total
    return sample.mean(), sample.std() / np.sqrt(walkers)


def acoustic_rate(E, T, a):
    k, v = band(E, a)
    dos_one_spin = k**2 / (2 * np.pi**2 * hbar * v)
    return (2 * np.pi * (deformation_eV * e)**2 * kB * T * dos_one_spin
            / (hbar * mass_density * sound_speed**2))


def impurity_angle_integral(k, beta):
    b = 4 * k**2 / beta**2
    return (np.log1p(b) - b / (1 + b)) / (4 * k**4)


def impurity_rate(E, a, beta):
    k, v = band(E, a)
    dos_one_spin = k**2 / (2 * np.pi**2 * hbar * v)
    strength = (e**2 / (eps0 * eps_static))**2
    return (np.pi / hbar * density * strength * dos_one_spin
            * impurity_angle_integral(k, beta))


# Golden-rule reduction, including the nonparabolic overlap.
for sign in (1, -1):
    test_E = np.array([1.5 * hw])
    closed = channel_closed(test_E, test_E + sign * hw, kane)
    broad = golden_rule_broadened(test_E[0], sign, kane)
    for left, right in zip(closed, broad):
        # finite Gaussian width leaves an error of order (width/hw)^2
        assert abs(left[0] / right - 1) < 5e-4

# Iteration with closed coefficients against direct solve with quadrature.
E, weight = energy_grid()
base = build(E, T_main)
history = rode_iteration(base)
mus = np.array([mobility(base, weight, y) for y in history])
mu = mus[-1]
quad_base = build(E, T_main, channel=channel_quadrature)
direct = direct_solution(quad_base)
mu_direct = mobility(quad_base, weight, direct)
length_error = np.max(np.abs(history[-1] - direct)) / np.max(direct)
assert abs(mu / mu_direct - 1) < 1e-9
assert length_error < 1e-8

# Symmetry, monotone growth and contraction.
flow = base.dos * base.occ
left = flow[:, :10] * base.in_up[:, :10]
right = flow[:, 1:11] * base.in_down[:, 1:11]
assert np.allclose(left, right, rtol=1e-7, atol=0)
assert np.all(np.diff(mus) > -1e-12 * mu)
contraction = np.max((base.in_up + base.in_down) / base.out)
assert contraction < 1
for i in (1, 5, 10, 20):
    error = np.max(np.abs(history[i] - direct))
    assert error <= contraction**i * np.max(direct) * (1 + 1e-8)

# Grid and ladder-length convergence.
E_fine, weight_fine = energy_grid(110, 42)
fine = build(E_fine, T_main)
mu_fine = mobility(fine, weight_fine, direct_solution(fine))
assert abs(mu_fine / mu - 1) < 1e-6

# Random walk: no in-scattering coefficient enters.
mu_walk, walk_error = random_walk_mobility(T_main)
assert walk_error / mu < 0.01
assert abs(mu_walk - mu) < 4 * walk_error

# Cold limit and its first correction.
slopes = []
for t in (0.01, 0.005):
    cold = build(E, t * hw / kB)
    limit_mu = e / (m * W0 * cold.phonons)
    ratio = mobility(cold, weight, direct_solution(cold)) / limit_mu
    slopes.append((ratio - 1) / t)
cold_slope = 2 * slopes[1] - slopes[0]
assert abs(cold_slope - 55 / 36) < 0.01

# Momentum-loss-rate approximation.
v_above = band(E + hw, 0.0)[1]
loss_rate = base.out - (base.in_up * v_above
                        + base.in_down * from_below(base.v)) / base.v
assert np.all(loss_rate > 0)
mu_loss = mobility(base, weight, base.v / loss_rate)

# Effects left out of the main model.
kT = kB * T_main
beta = np.sqrt(e**2 * density / (eps0 * eps_static * kT))
k_test = band(kT, 0.0)[0]
scaled = quad(lambda y: y / (2 * (k_test / beta)**2 * y + 1)**2, 0, 2,
              points=[1e-3, 1e-2, 0.1], limit=200)[0]
assert abs(impurity_angle_integral(k_test, beta) * beta**4 / scaled - 1) < 1e-6
Nc = np.sum(weight * base.dos * base.occ) / (np.pi**2 * hbar)
Nc_formula = 2 * (m * kT / (2 * np.pi * hbar**2))**1.5
assert abs(Nc / Nc_formula - 1) < 1e-8
z = density / Nc


def changed(**options):
    b = build(E, T_main, **options)
    return mobility(b, weight, direct_solution(b))


effects = {
    "nonparabolic band": changed(a=kane),
    "acoustic phonons": changed(elastic=acoustic_rate(E, T_main, 0.0)),
    "ionised impurities": changed(elastic=impurity_rate(E, 0.0, beta)),
    "degeneracy": changed(z=z),
    "all four together": changed(
        a=kane, z=z, elastic=acoustic_rate(E, T_main, kane)
        + impurity_rate(E, kane, beta)),
}
L_ratio = (L_dos_mass / mass_ratio)**1.5 * np.exp(-L_offset_eV * e / kT)


def energy_loss(T_electron):
    pop = weight * base.dos * np.exp(-E / (kB * T_electron))
    return hw * np.sum(pop * (base.down - base.up)) / np.sum(pop)


mean_absorption = np.sum(weight * flow * base.up) / np.sum(weight * flow)
assert abs(energy_loss(T_main)) < 1e-8 * hw * mean_absorption
heating_field = np.sqrt(energy_loss(1.1 * T_main) / (e * mu))

print(f"mass {mass_ratio} m0; phonon {phonon_meV:.1f} meV")
print(f"dielectric constants {eps_inf}, {eps_static}; T {T_main:.0f} K")
print(f"phonon occupation N = {base.phonons:.4f}")
print(f"rate scale W0 = {W0*1e-12:.3f} 1/ps")
print(f"Froehlich coupling W0/(2 omega) = {W0/(2*omega):.4f}")
ladder = build(hw * (0.5 + np.arange(30))[None, :], T_main)
ladder_L = direct_solution(ladder)
print("one ladder: E meV; v 1e5 m/s; rates and coefficients 1/ps")
for n in range(3):
    print(f"E {ladder.E[0,n]/e*1e3:.1f}, v {ladder.v[0,n]*1e-5:.3f}, "
          f"absorb {ladder.up[0,n]*1e-12:.3f}, "
          f"emit {ladder.down[0,n]*1e-12:.3f}")
    print(f"  in_up {ladder.in_up[0,n]*1e-12:.3f}, "
          f"in_down {ladder.in_down[0,n]*1e-12:.3f}, "
          f"first L {ladder.v[0,n]/ladder.out[0,n]*1e9:.2f} nm, "
          f"final L {ladder_L[0,n]*1e9:.2f} nm")
for i in (1, 2, 3, 4, 5, 6, 8, 10, 15):
    print(f"iteration {i}: {mus[i]*1e4:.3f} cm2/Vs, "
          f"remaining {(1-mus[i]/mu):.2e}")
print(f"iterations to strict stop: {len(history)-1}")
print(f"contraction bound per iteration: {contraction:.4f}")
print(f"converged mobility: {mu*1e4:.3f} cm2/Vs = {mu:.5f} m2/Vs")
print(f"direct-solve mobility: {mu_direct*1e4:.3f} cm2/Vs")
print(f"relative mobility difference: {abs(mu/mu_direct-1):.1e}")
print(f"largest scaled L difference: {length_error:.1e}")
print(f"finer-grid relative change: {abs(mu_fine/mu-1):.1e}")
print(f"random walk: {mu_walk*1e4:.0f} +/- {walk_error*1e4:.0f} cm2/Vs")
print(f"momentum-loss-rate mobility: {mu_loss*1e4:.1f} cm2/Vs")
print(f"cold slope: {cold_slope:.4f}; derived {55/36:.4f}")
for T in (200.0, 400.0):
    b = build(E, T)
    value = mobility(b, weight, direct_solution(b))
    print(f"mobility at {T:.0f} K: {value*1e4:.1f} cm2/Vs")
print(f"density for neglected effects: {density*1e-6:.1e} cm^-3")
print(f"Kane nonparabolicity: {kane*e:.3f} 1/eV; gap {gap_eV} eV")
print(f"acoustic: {deformation_eV} eV, {mass_density:.0f} kg/m3, "
      f"{sound_speed:.0f} m/s")
for name, value in effects.items():
    print(f"{name}: {value*1e4:.1f} cm2/Vs, {100*(value/mu-1):+.3f} %")
print(f"screening (beta/k_w)^2: {(beta/k_w)**2:.2e}")
print(f"L valley: offset {L_offset_eV} eV, DOS mass {L_dos_mass} m0")
print(f"L/Gamma population ratio: {L_ratio:.2e}")
print(f"field for 10 % electron heating: {heating_field*1e-5:.3f} kV/cm")
print("PASS")
```

Printed output:

```
mass 0.067 m0; phonon 36.0 meV
dielectric constants 10.9, 12.9; T 300 K
phonon occupation N = 0.3306
rate scale W0 = 7.829 1/ps
Froehlich coupling W0/(2 omega) = 0.0716
one ladder: E meV; v 1e5 m/s; rates and coefficients 1/ps
E 18.0, v 3.074, absorb 2.410, emit 0.000
  in_up 0.953, in_down 0.000, first L 127.55 nm, final L 185.80 nm
E 54.0, v 5.325, absorb 2.180, emit 5.601
  in_up 1.195, in_down 2.214, first L 68.43 nm, final L 147.34 nm
E 90.0, v 6.874, absorb 2.028, emit 6.798
  in_up 1.238, in_down 3.726, first L 77.89 nm, final L 169.49 nm
iteration 1: 5466.723 cm2/Vs, remaining 4.37e-01
iteration 2: 7554.356 cm2/Vs, remaining 2.21e-01
iteration 3: 8688.085 cm2/Vs, remaining 1.05e-01
iteration 4: 9176.797 cm2/Vs, remaining 5.42e-02
iteration 5: 9447.399 cm2/Vs, remaining 2.63e-02
iteration 6: 9568.395 cm2/Vs, remaining 1.38e-02
iteration 8: 9667.245 cm2/Vs, remaining 3.61e-03
iteration 10: 9692.920 cm2/Vs, remaining 9.63e-04
iteration 15: 9701.910 cm2/Vs, remaining 3.67e-05
iterations to strict stop: 80
contraction bound per iteration: 0.7908
converged mobility: 9702.266 cm2/Vs = 0.97023 m2/Vs
direct-solve mobility: 9702.266 cm2/Vs
relative mobility difference: 1.8e-15
largest scaled L difference: 1.4e-12
finer-grid relative change: 2.4e-15
random walk: 9678 +/- 65 cm2/Vs
momentum-loss-rate mobility: 14062.1 cm2/Vs
cold slope: 1.5276; derived 1.5278
mobility at 200 K: 22584.3 cm2/Vs
mobility at 400 K: 6497.6 cm2/Vs
density for neglected effects: 1.0e+15 cm^-3
Kane nonparabolicity: 0.613 1/eV; gap 1.42 eV
acoustic: 7.0 eV, 5360 kg/m3, 5200 m/s
nonparabolic band: 9199.0 cm2/Vs, -5.187 %
acoustic phonons: 9092.7 cm2/Vs, -6.283 %
ionised impurities: 9359.1 cm2/Vs, -3.537 %
degeneracy: 9698.5 cm2/Vs, -0.039 %
all four together: 8274.0 cm2/Vs, -14.721 %
screening (beta/k_w)^2: 8.57e-04
L valley: offset 0.29 eV, DOS mass 0.56 m0
L/Gamma population ratio: 3.25e-04
field for 10 % electron heating: 1.068 kV/cm
PASS
```
